\section*{How soft is the surface of my potassium clusters, judging from shells and supershells?}

I have shell data for neutral K clusters of $N$ atoms and want to know what they say about the surface potential. The values were made for this exercise and are rounded as data are.

\begin{itemize}
\item Five successive shell closings (local minima of the oscillating shell energy): $N=$ 132, 183, 250, 328 and 424, each $\pm$ 2.
\item The envelope amplitude $C$ of the shell energy: 0.77 eV at $N=$ 512, 0.23 eV at $N=$ 1000 and 1.17 eV at $N=$ 1728, each $\pm$ 0.03 eV.
\end{itemize}

For lengths I use an assumed radius per electron $r_s=$ 0.26 nm. How many electrons per atom take part, how soft is the surface, and how do the errors carry through?

\section*{Answer}

The closings give the number of electrons per atom. The position of the supershell node gives the softness, once a premise fixes which node it is.

\subsection*{The model}

Each atom supplies $z$ delocalised electrons. They move independently in a spherical well, flat inside, with the wall
\begin{equation}
U(r)=\varepsilon_F\,e^{2(r-R)/w},\qquad \beta\equiv k_Fw .
\end{equation}
Energies count from the well bottom, and $R$ is the radius at which $U=\varepsilon_F$. A larger $\beta$ means a softer surface. The unknowns are $z$ and $\beta$.

The Fermi energy has its bulk value $\varepsilon_F=\hbar^2k_F^2/2m$, with $k_Fr_s=a=(9\pi/4)^{1/3}$. The clusters are cold. Define
\begin{equation}
x=k_FR,\qquad u=N^{1/3},\qquad y=a\,z^{1/3}u .
\end{equation}
I drop phase terms that vanish as $y\to\infty$ at fixed $\beta$.

\subsection*{From levels to orbits}

Let $\ell=l+1/2$. The radial phase up to a wall at $R$ is
\begin{equation}
J=\sqrt{x^2-\ell^2}-\ell\arccos(\ell/x).
\end{equation}
The soft wall adds a phase $\Delta$. With $v=\sqrt{1-\ell^2/x^2}$, the fraction of the momentum normal to the surface, the WKB integral to the outer turning point gives
\begin{equation}
\Delta=\beta v\,[\ln(2v)-1],\qquad J+\Delta=\pi\left(n+\tfrac12\right),\quad n=0,1,\dots
\end{equation}

Count the levels with spin factor 2 and degeneracy $2l+1=2\ell$, and apply Poisson summation to both quantum numbers. The oscillating part of the count is
\begin{equation}
\mathcal N_{\rm osc}=\sum_{M\ge1}\sum_{t=-\infty}^{\infty}\frac{(-1)^{M+t}}{\pi M}\int_0^x 4\ell\,\sin[2M(J+\Delta)]\,e^{2\pi i t\ell}\,d\ell .
\end{equation}
Combine $t$ with $-t$. Since $dJ/d\ell=-\arccos(\ell/x)$, the phase is stationary at $\ell=x\cos(\pi t/M)$. This is a closed polygon with $M$ bounces and $t$ turns about the centre. The shift of the stationary point caused by $\Delta$ changes the phase by a term of order $1/x$, which is dropped.

The second derivative of $J$ there is $1/[x\sin(\pi t/M)]$, so the amplitude is
\begin{equation}
A_{M,t}=\frac{4x^{3/2}}{\sqrt\pi\,M^{3/2}}\cos\frac{\pi t}{M}\sqrt{\sin\frac{\pi t}{M}} .
\end{equation}
It vanishes for the diameter, $M=2$. In units of $x^{3/2}$ it is 0.202 for the triangle and 0.168 for the square. Because $\cos\alpha\sqrt{\sin\alpha}$ peaks at $\sin^2\alpha=1/3$, no orbit with $M\ge5$ exceeds 0.125. I keep the two largest terms, the triangle and the square, as a premise of the model.

For these, $t=1$. Write $v_M=\sin(\pi/M)$ and $L_M=2Mv_M$, so that $L_3=3\sqrt3$ and $L_4=4\sqrt2$ are the orbit lengths in units of $R$. Then
\begin{equation}
\mathcal N_{\rm osc}=A_3\sin\Phi_3-A_4\sin\Phi_4,\qquad
\Phi_M=L_Mx+2M\Delta(v_M)+\frac{\pi}{4}.
\end{equation}

\subsection*{Neutrality fixes the wall position}

The smooth part of the same count must equal the number of electrons, $zN=4y^3/(9\pi)$:
\begin{equation}
\frac{4x^3}{9\pi}+\frac{4x^2}{\pi}\int_0^1 v\,\Delta(v)\,dv=\frac{4y^3}{9\pi}.
\end{equation}
To the order kept,
\begin{equation}
x=y-3\int_0^1v\,\Delta\,dv=y-\beta\left(\ln2-\tfrac43\right).
\end{equation}
Substitution into $\Phi_M$ cancels the $\ln2$:
\begin{equation}
\Phi_M=L_M\left[y+\beta\left(\ln v_M+\tfrac13\right)\right]+\frac{\pi}{4}.
\end{equation}
The bracket after $\beta$ is positive for the triangle and negative for the square. Softness therefore pulls the two phases in opposite directions.

\subsection*{Shells, beats and the half-shell slip}

To leading order, the oscillating energy at fixed electron number is $-\int\mathcal N_{\rm osc}\,d\varepsilon$, taken at the smooth Fermi energy:
\begin{equation}
E_{\rm osc}=B_3\cos\Phi_3-B_4\cos\Phi_4,\qquad B_M=\frac{2\varepsilon_FA_M}{L_Mx}\propto N^{1/6}.
\end{equation}
Its squared envelope is
\begin{equation}
C^2=B_3^2+B_4^2-2B_3B_4\cos(\Phi_4-\Phi_3).
\end{equation}
Nodes, meaning minima of $C^2/u$, lie at $\Phi_4-\Phi_3=2\pi j$ with integer $j$.

With $\delta L=L_4-L_3$ and $z=1$, successive nodes are $2\pi/(a\,\delta L)=$ 7.11 apart in $N^{1/3}$. The mean length $(L_3+L_4)/2$ corresponds to a shell spacing of 0.603.

Over one beat the mean phase makes $(L_3+L_4)/(2\,\delta L)$ turns. The count oscillation follows its larger component, the triangle, and makes $L_3/\delta L$ turns. The difference is exactly $1/2$, so the closings slip by half a shell per beat relative to the mean phase.

\subsection*{Step 1: electrons per atom from the closings}

A closing is a zero of $\mathcal N_{\rm osc}$ where it falls with size. Near a beat maximum both sines can be linearised, and the closings are evenly spaced:
\begin{equation}
s=\frac{2\pi}{a\,z^{1/3}L_w},\qquad L_w=\frac{A_3L_3+A_4L_4}{A_3+A_4}.
\end{equation}
For $z=1$ this gives $s=$ 0.6057. Number the closings $i=-2,\dots,2$. The least-squares slope and its error are
\begin{equation}
s=\frac{1}{10}\sum_i i\,u_i,\qquad
\delta s=\frac{1}{10}\sqrt{\sum_i i^2\left(\frac{\delta N}{3u_i^2}\right)^2},
\end{equation}
for independent errors. The data yield $s=$ 0.6061 $\pm$ 0.0062. Since $z\propto s^{-3}$, the relative error triples:
\begin{equation}
z=0.998\pm 0.031.
\end{equation}
With a whole number of electrons per atom, $z=1$, and I fix it there.

To the order kept, the closings are a poor gauge of $\beta$. Near a beat maximum they move in $N^{1/3}$ by −0.049 per unit of $\beta$, while a node moves by 1.20.

\subsection*{Step 2: the node from three amplitudes}

The three sizes were well chosen: $u=8$, $10$ and $12$ are equally spaced. Dividing out the growth of $C^2$ gives
\begin{equation}
e\equiv\frac{C^2}{u}=P-Q\cos[\omega(u-u_*)],\qquad \omega=a\,\delta L .
\end{equation}
$P$, $Q$ and the node $u_*$ are unknown, and $\omega$ is fixed by the orbit lengths. Let
\begin{equation}
K=e_1+e_3-2e_2,\qquad \rho=\frac{e_3-e_1}{K},\qquad \tau=\tan\omega .
\end{equation}
Here $\tau$ is the tangent of half the phase step $2\omega$. The addition theorems eliminate $P$ and $Q$:
\begin{equation}
\tan[\omega(10-u_*)]=\rho\,\tau .
\end{equation}
With $\delta e_i=2C_i\,\delta C/u_i$, differentiation gives
\begin{equation}
\delta\rho=\frac{1}{K}\sqrt{(1+\rho)^2\delta e_1^2+4\rho^2\delta e_2^2+(1-\rho)^2\delta e_3^2},\qquad
\delta u_*=\frac{\tau\,\delta\rho}{\omega(1+\rho^2\tau^2)} .
\end{equation}
The result is $u_*=$ 9.70 $\pm$ 0.061, or $N_*=$ 912 $\pm$ 17. The amplitude at $N=$ 512 contributes most to this error, and the one closest to the node contributes least.

\subsection*{Step 3: softness from the node}

Put $\Phi_4-\Phi_3=2\pi j$ at $u_*$:
\begin{equation}
\kappa\beta=\omega u_*-2\pi j,\qquad
\kappa=L_3\left(\ln v_3+\tfrac13\right)-L_4\left(\ln v_4+\tfrac13\right).
\end{equation}
Here $\kappa=$ 1.06. A softer surface pushes each node to larger clusters. For $j=1$ the estimate is
\begin{equation}
\beta_0=2.16,\qquad \delta\beta=\frac{\omega}{\kappa}\,\delta u_*=0.051.
\end{equation}

\subsection*{Step 4: correct the wall phase}

The WKB error in the wall phase does not shrink with cluster size, so it belongs to the order kept. For the exponential wall it can be removed. With $\nu=\beta v$, the decaying wave is the modified Bessel function $K_{i\nu}(\beta e^{(r-R)/w})$. Its form deep inside the cluster contains $\arg\Gamma(1+i\nu)$, taken continuous from zero at $\nu=0$. Comparison with the WKB wave shows that $\Delta$ must be replaced by $\Delta+g(\beta v)$, where
\begin{equation}
g(\nu)=\arg\Gamma(1+i\nu)-\nu\ln\nu+\nu-\frac{\pi}{4}.
\end{equation}
This changes both the orbit phases and the neutrality condition. The node equation becomes
\begin{equation}
\kappa\beta=\omega u_*-2\pi j+8g(\beta v_4)-6g(\beta v_3)-3\,\delta L\int_0^1v\,g(\beta v)\,dv .
\end{equation}
Start from $\beta_0$, insert it on the right, and repeat. The sequence 2.162, 2.048, 2.041, 2.040 settles at
\begin{equation}
\beta=2.04\pm 0.051,
\end{equation}
where the error is evaluated with the $g$ terms held fixed. The correction exceeds the error from the data, so stopping at $\beta_0$ would have biased the answer.

\subsection*{Step 5: fix the branch}

The node alone does not reveal $j$. The phases are expanded for a wall that is thin compared with the cluster, $\beta\ll y$. I therefore take as a premise that $w$ is smaller than half the jellium radius $r_sN^{1/3}$ of every cluster in the data. At $N=$ 132 this means $\beta<au/2=$ 4.89. In the equation of Step 3, $j\ge2$ would make $\beta$ negative, and $j\le-1$ would make it at least 14.0, above this limit. The choice $j=0$ gives $\beta=$ 8.06 after the same iteration, also above the limit. This leaves $j=1$, a choice that rests on the premise.

\subsection*{Result}

With the premise of Step 5, your data correspond to one delocalised electron per atom and $\beta=$ 2.04 $\pm$ 0.051. With your assumed $r_s$, the wall parameter is
\begin{equation}
w=\frac{\beta r_s}{a}=0.276\pm 0.007\ {\rm nm}.
\end{equation}
The surface potential grows by a factor $e$ over $w/2=$ 0.138 nm. It reaches the Fermi energy 0.193 nm outside the jellium edge $r_sN^{1/3}$.

These lengths belong to the model with the exponential wall, two orbits and the assumed $r_s$. The quoted errors are those carried over from the readings and do not cover the dropped phase terms. The dimensionless $\beta$ does not depend on $r_s$.